Why tracer and chemical oxygen-exchange coefficients differ on an oxide film

**Question**

I am modelling oxygen exchange at 1073 K on a 1000 nm film with parameters in the rough range of La0.6Sr0.4FeO3−δ. One face is open to gas at 0.21 atm O₂ and the other is sealed. If I switch the gas to ¹⁸O at constant oxygen pressure, the isotope content completes 1 − 1/e of its change in 492 s. If instead I raise the oxygen pressure by 1%, the oxygen content does the same in 3.62 s.

The surface, temperature and rate constants are the same in both runs. I expected one surface rate constant k and one response time, film thickness divided by k. Is one of the runs wrong, or does a pressure step somehow make the surface react faster? And if both are right, how do I convert one coefficient into the other?

**Answer**

Both runs can be right. They share a surface but ask different things of it: the isotope run replaces the oxygen already in the film, while the pressure step changes the amount of oxygen by a very small fraction. The conversion needs a thermodynamic factor and also a kinetic factor that depends on the mechanism.

**What each coefficient means**

Let c be the concentration of lattice oxygen, both isotopes together, and ℓ the film thickness. I assume that diffusion keeps the film uniform, that the cell volume is constant and that the adsorbed layer stores little oxygen.

In the isotope run c is constant. Let x_g and x_s be the ¹⁸O fractions in gas and solid. The tracer coefficient k* is defined by the ¹⁸O flux into the film,

J₁₈ = k* c (x_g − x_s).

The film holds ℓc x_s tracer atoms per area, so ℓc dx_s/dt = J₁₈, and

dx_s/dt = (k*/ℓ)(x_g − x_s).

The response time is τ* = ℓ/k*.

In the pressure run the net oxygen flux defines the chemical coefficient,

J = k_chem (c_eq − c),

where c_eq is the concentration in equilibrium with the new gas. Since ℓ dc/dt = J, the response time is τ_chem = ℓ/k_chem. Nothing in these definitions makes k* and k_chem equal. That must be decided from the surface reactions.

**A surface mechanism**

Take two steps in series:

O₂ + 2 free sites ⇌ 2 O(ad)
O(ad) + vacancy ⇌ O(lattice) + 2 holes

At equilibrium the first runs r₁ times per area and time in each direction, and the second r₂ times. These are numbers of events; each event of the first step moves two oxygen atoms. Electrons are taken to be in local equilibrium, and the isotopes to react at equal rates.

**The tracer flux**

At constant pressure the forward and backward event rates stay equal. Dissociation brings in 2r₁ atoms with ¹⁸O fraction x_g; recombination removes 2r₁ atoms with the adlayer fraction x_ad. In the steady adlayer the same tracer flux passes through both steps:

J₁₈ = 2r₁(x_g − x_ad) = r₂(x_ad − x_s).

Solve each equality for its difference and add, so that x_ad cancels:

x_g − x_s = J₁₈ [1/(2r₁) + 1/r₂].

Therefore J₁₈ = J₀(x_g − x_s), with

1/J₀ = 1/(2r₁) + 1/r₂, k* = J₀/c.

J₀ is the exchange flux in atoms. It flows both ways and gives no net uptake.

**The net flux**

A pressure step creates a difference of chemical potential. Let μ_g be half the chemical potential of O₂, and μ_ad and μ_s those of oxygen in the adlayer and the solid, all per atom. With θ the adatom coverage and p the oxygen pressure, mass action gives for the first step

forward/backward = constant × p(1 − θ)²/θ².

For an ideal gas, 2μ_g contains k_BT ln p; for an ideal adlayer, μ_ad contains k_BT ln[θ/(1 − θ)]. The ratio must be 1 at equilibrium, which fixes the constant:

forward/backward = exp[2(μ_g − μ_ad)/k_BT].

The 2 appears because one event transfers two atoms. The second step transfers one, so its ratio is exp[(μ_ad − μ_s)/k_BT].

Near equilibrium exp(y) − 1 ≈ y. The net number of dissociations is the backward rate times exp(y) − 1. Since that bracket is already of first order, the backward rate may be replaced by r₁:

net dissociations = r₁ × 2(μ_g − μ_ad)/k_BT.

Multiplying by two atoms per event gives

J = 4r₁(μ_g − μ_ad)/k_BT,

and for incorporation

J = r₂(μ_ad − μ_s)/k_BT.

One factor 2 counts atoms; the other comes from the driving force on a molecule. The tracer balance contains the first and not the second.

The adlayer is steady, so J is the same in both steps. Adding the potential differences removes μ_ad:

(μ_g − μ_s)/k_BT = J [1/(4r₁) + 1/r₂].

Write the left side as Δln a, where a is the oxygen activity and Δ means gas minus solid. Then

J = L Δln a, 1/L = 1/(4r₁) + 1/r₂.

The kinetic factor is the ratio of the two fluxes:

m = L/J₀ = [1/(2r₁) + 1/r₂] / [1/(4r₁) + 1/r₂].

To read it, set u = 1/(4r₁) and v = 1/r₂. Then

m = (2u + v)/(u + v) = 1 + u/(u + v).

So m − 1 is the share of the resistance to net uptake that lies in dissociation. In this mechanism m lies between 1, for slow incorporation, and 2, for slow dissociation.

**Where the thermodynamic factor enters**

So far the response is to activity. The coefficient L/c = mk* contains no thermodynamic factor. But k_chem was defined with a concentration difference, so we need the slope that connects the two:

γ = ∂ln a/∂ln c = ½ ∂ln p/∂ln c.

The second form holds in equilibrium, where a is proportional to √p. For a small displacement

Δln a = γ(c_eq − c)/c.

Substitution in J = L Δln a gives

J = (Lγ/c)(c_eq − c),

and comparison with the definition of k_chem, using L = mJ₀ and J₀ = ck*, gives

k_chem = m γ k*.

The simpler relation k_chem = γk* is the case m = 1. The factor γ does not mean that individual surface events have become faster. It says how small a change of oxygen content accompanies a given change of activity.

Plotting activity instead of concentration does not remove γ from the response time. For a small step the two deviations are proportional, so they decay with the same τ_chem. To obtain L/c one needs the flux in atoms, or the time together with the film's storage capacity.

**Why γ is large in this oxide**

Per formula unit there are 3 − δ oxygen ions, δ vacancies and h holes. An acceptor fraction x is balanced by holes and doubly charged vacancies, so

h = x − 2δ.

Incorporation consumes a vacancy and turns two hole-free metal sites into holes. For ideal defects, mass action gives

a = constant × (3 − δ)h²/[δ(1 − h)²].

Take the logarithm and differentiate, with dh/dδ = −2:

d ln a/dδ = −1/(3 − δ) − 1/δ − 4/h − 4/(1 − h).

The first two terms combine to −3/[δ(3 − δ)], and the last two to −4/[h(1 − h)]. Since c is proportional to 3 − δ,

d ln c/dδ = −1/(3 − δ).

Dividing the first derivative by the second yields

γ = 3/δ + 4(3 − δ)/[h(1 − h)].

With x = 0.40 and δ = 0.080, h = 0.240. The vacancy-site term is 3/0.080 = 37.5. The hole term is 4 × 2.92/(0.240 × 0.760) = 64.0. Their sum is γ = 101.5. A change that is tiny relative to all the oxygen is much larger relative to the vacancies and holes, and these set the activity.

**Your two response times**

Your question does not give the event rates. If the two-step mechanism holds, however, your two times fix both rates once γ and c are known. With the values used here they are close to r₁ = 1.0 × 10¹⁶ and r₂ = 2.0 × 10¹⁶ events per cm² and second. To check this, insert them:

1/J₀ = (0.5 + 0.5) × 10⁻¹⁶ cm² s, J₀ = 1.0 × 10¹⁶ cm⁻² s⁻¹,

1/L = (0.25 + 0.5) × 10⁻¹⁶ cm² s, L = 1.33 × 10¹⁶ cm⁻² s⁻¹.

Hence m = 1.33. A cubic cell of edge 0.39 nm holds 3 − δ = 2.92 oxygen ions, so c = 2.92/(0.39 × 10⁻⁷ cm)³ = 4.92 × 10²² cm⁻³ and

k* = 1.0 × 10¹⁶/(4.92 × 10²²) = 2.03 × 10⁻⁷ cm/s,

k_chem = 1.333 × 101.5 × 2.03 × 10⁻⁷ = 2.75 × 10⁻⁵ cm/s.

In SI units these are 2.03 × 10⁻⁹ and 2.75 × 10⁻⁷ m/s. Their ratio is 135. For ℓ = 1.0 × 10⁻⁴ cm they give τ* = 492 s and τ_chem = 3.64 s. Your 3.62 s differs from the latter by 0.4%; a 1% step is small but finite.

Counting atoms makes the difference concrete. The film holds cℓ = 4.92 × 10¹⁸ oxygen atoms per cm². Replacing them at the exchange flux of 1.0 × 10¹⁶ cm⁻² s⁻¹ sets the time 492 s. A 1% pressure rise changes ln a by ½ ln 1.01 = 0.00498, so the oxygen content must rise by the fraction 0.00498/101.5 = 4.9 × 10⁻⁵. That is 2.4 × 10¹⁴ atoms per cm². The initial net flux is

L Δln a = 1.33 × 10¹⁶ × 0.00498 = 6.6 × 10¹³ cm⁻² s⁻¹,

and the quotient is 3.6 s. The net flux is about 150 times smaller than J₀, yet the run is shorter because so little oxygen has to enter for this change of activity. The small size of the step is not itself the reason: halving it very nearly halves both the amount and the initial flux, and the time approaches a fixed value as the step shrinks.

**Changing the pressure**

The ratio is not a material constant. With temperature and all rate constants fixed, and an adatom coverage of 1% chosen at 0.21 atm, the model gives:

p = 0.0001 atm: γ = 206, m = 1.99, k_chem/k* = 410
p = 0.01 atm: γ = 112, m = 1.81, k_chem/k* = 203
p = 0.21 atm: γ = 102, m = 1.33, k_chem/k* = 135
p = 1 atm: γ = 110, m = 1.13, k_chem/k* = 124

This was a test of the result. The coefficients came from the two slow decay rates of linearized mass-action equations that follow both isotopes and contain neither γ nor m. At all four pressures their ratio agreed with mγ within 0.2%.

Among these pressures γ is smallest at 0.21 atm because its two terms compete. At 1 atm there are fewer vacancies, δ = 0.058, and the vacancy-site term rises to about 52. At 0.0001 atm, δ = 0.168 leaves h = 0.064, and the hole term reaches about 189.

The trend in m has a different origin. At low coverage r₁ is proportional to p, whereas r₂ is proportional to θδ(1 − h)², with θ nearly proportional to √p. As p falls, δ(1 − h)² rises, so r₁ falls faster than r₂ and dissociation takes a larger share of the resistance. A conversion factor found at one pressure should therefore not be carried to another without checking both factors.

**Can the coefficients be equal?**

They are equal when mγ = 1. Dilute, ideal atomic oxygen in a metal has a proportional to c, hence γ = 1; if incorporation is also the slow step, m = 1 and the coefficients agree.

The present oxide cannot reach this with the two-step mechanism. Positive h requires δ < x/2 = 0.20, so the vacancy-site term alone exceeds 15, while m is at least 1.

The limits of m can be seen at 0.21 atm by slowing one step a thousandfold and keeping the other fixed. Slow dissociation gives m = 1.998, and slow incorporation gives m = 1.0005.

The bounds fail if the mechanism changes. Suppose an adatom and a lattice ion can also trade places. This carries tracer but adds no oxygen, so it runs in parallel with r₂ for the tracer and leaves L alone. At a place-exchange rate of 1.0 × 10¹⁷ cm⁻² s⁻¹,

1/J₀ = 1/(2.0 × 10¹⁶) + 1/(1.2 × 10¹⁷) cm² s.

Now J₀ = 1.71 × 10¹⁶ cm⁻² s⁻¹ and k* rises to 3.48 × 10⁻⁷ cm/s, while k_chem stays at 2.75 × 10⁻⁵ cm/s. The factor m drops to 0.78. Slow electron transfer, or a step that inserts one atom of a molecule and leaves the other on the surface, needs its own accounting.

**How small must the step be?**

The derivation keeps first-order terms. For larger steps one can still define an apparent coefficient as ℓ divided by the time for 1 − 1/e of the change:

0.10 → 0.21 atm: 2.61 × 10⁻⁵ cm/s
0.21 → 0.10 atm: 1.98 × 10⁻⁵ cm/s

The surface and the pair of pressures are the same, but the upward value is 31% larger than the downward one. The two runs finish at different pressures, and in this model k_chem is smaller at the lower one, so each apparent value leans toward the small-step value at its own final pressure. Neither equals the small-step value at 0.21 atm, 2.75 × 10⁻⁵ cm/s.

There is a further ambiguity. Multiply the forward and backward rates of both steps by (h/0.240)³, as if the hole content affected the activation of every surface event. At 0.21 atm this factor is 1. Its variation multiplies a net rate that vanishes at equilibrium, so its effect on uptake begins at second order. Accordingly, both small-step coefficients at 0.21 atm are unchanged. The apparent coefficient for the upward step, however, falls from 2.61 to 2.18 × 10⁻⁵ cm/s: the film starts with fewer holes, so the factor is below 1 until equilibrium is reached. A large step thus contains kinetic information that k* at one pressure does not supply.

**Real films**

The composition, δ and the size of k* are meant to be roughly typical of La0.6Sr0.4FeO3−δ at this temperature, where k* can vary strongly with surface preparation. The 1% adatom coverage is a choice, not a known property. The split between r₁ and r₂ follows from your two times only if the two-step mechanism and the value of γ are right, so m = 1.33 is not a prediction for the material. Strontium enrichment at the surface is an important omission. It can change r₁ and r₂ between the two runs, by an amount this model cannot give. The γ needed for film uptake remains that of the film interior, where nearly all the oxygen is stored.

Other omissions can be sized for this example:

- Defect interaction: if the oxygen potential acquires an extra term −(0.5 eV)δ, γ rises by 16%, and k_chem with it if the exchange rates at this state are held fixed.
- Temperature: for an assumed activation energy of 1.5 eV, a 5 K mismatch between runs changes k by 8%.
- Gas switching: a 0.2 s flush is 5.5% of the chemical response time but negligible beside 492 s.
- Isotope mass: an inverse-square-root dependence on atomic mass would change a rate by about 6%.
- Diffusion: for a rough tracer diffusivity D* = 10⁻⁸ cm²/s, it lengthens the chemical response by 0.09%.

The diffusion estimate also gives a thickness limit. If electrons carry nearly all the current, and ignoring the tracer correlation factor, the chemical diffusivity is γD*. The ratio of diffusion resistance to surface resistance is then k_chem ℓ/(γD*) = mk*ℓ/D*, in which γ cancels. It reaches 1 at ℓ of roughly 0.4 mm. Well before that thickness, ℓ/k_chem ceases to describe the whole response.

**Comparing two measurements**

Use the same surface condition, temperature and oxygen pressure. Obtain γ from the slope of oxygen content against ln p at that pressure, and keep the pressure step small. Then form

m = k_chem/(γk*).

With the small-step coefficients above it is 135.4/101.5 = 1.33; your two times as measured give 135.9/101.5 = 1.34. A value between 1 and 2 is compatible with the two-step mechanism but does not prove it. A value outside that range points to a changed surface, an error in γ or one of the coefficients, or another mechanism.

The uncertainty matters. If the 16% defect-interaction correction were present in the film but omitted from γ, the inferred m would be 1.54 instead of 1.33, and the share of resistance assigned to dissociation would rise from 33% to 54%. The factor γ explains most of the gap between your two times; resolving the mechanism from what remains takes much better data than showing that the coefficients differ. The numerical output below lists the values at full printed precision.

Calculated quantities

```
INPUTS (rough regime of La0.6Sr0.4FeO3-delta)
temperature 1073 K, kT 0.09246 eV
oxygen pressure 0.21 atm
acceptor fraction 0.40, delta 0.080
hole fraction 0.240
cell edge 0.39 nm, film 1000 nm
adatom coverage 0.010
dissociation events r1 1.00e+16 /(cm2 s)
incorporation events r2 2.00e+16 /(cm2 s)
RESULTS
lattice oxygen concentration 4.9225e+22 /cm3
tracer exchange flux J0 1.0000e+16 /(cm2 s)
flux per unit ln a_O, L 1.3333e+16 /(cm2 s)
gamma: vacancy-site term 37.50
gamma: hole term 64.04
gamma total 101.54
gamma from equilibrium slope 101.54
kinetic factor m 1.3333, product m*gamma 135.38
k_tracer (slow mode) 2.0315e-07 cm/s
activity-based coefficient L/c_O 2.7086e-07 cm/s
k_chem (slow mode) 2.7502e-05 cm/s
k_chem / k_tracer (slow modes) 135.38
tracer time: mode 492.3 s, switch 492.3 s
chemical time: mode 3.636 s, 1% step 3.621 s
PRESSURE: atm, delta, gamma, m, k_tracer, k_chem (cm/s)
0.0001 0.1679 206.4 1.986 2.020e-10 8.283e-08
0.0100 0.1224 112.3 1.811 1.786e-08 3.633e-06
0.2100 0.0800 101.5 1.333 2.031e-07 2.750e-05
1.0000 0.0581 109.5 1.130 4.320e-07 5.347e-05
MECHANISM
m, dissociation 1000 times slower 1.9977
m, incorporation 1000 times slower 1.0005
place exchange at 1.0e+17 /(cm2 s): m 0.7778
  k_tracer 3.483e-07, k_chem 2.750e-05 cm/s
LARGE STEPS (apparent k_chem from 1-1/e time)
0.10 to 0.21 atm: 2.605e-05 cm/s
0.21 to 0.10 atm: 1.983e-05 cm/s
upward, prefactor (h/h_ref)^3: 2.184e-05 cm/s
NEGLECTED EFFECTS
film diffusion, D* 1e-08 cm2/s: 0.090 %
thickness for Biot number 1: 369 um
adlayer/film chemical storage: 0.0134 %
gas flush 0.2 s / chemical time: 5.5 %
isotope mass, sqrt(18/16)-1: 6.1 %
5 K mismatch at 1.5 eV: 7.8 % in k
defect interaction 0.5 eV per unit delta: gamma +15.6 %
disproportionation constant 1e-06: gamma -0.0017 %
O2 impingement 3.03e+22 /(cm2 s)
dissociations per O2 impact 3.3e-07
```
